# Binding threshold of a spherical well as an electron trap model: verification in Python

```python
"""
Result under test: a spherical well of depth V0 and radius a binds a particle
of mass m if and only if V0 > Vc = pi^2 hbar^2 / (8 m a^2).
Symbols: u(r) = r times the radial wave function, l = angular momentum,
B = binding energy (level at -B), k = wave number inside the well,
kappa = decay constant outside. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def kinetic_constant(mass_ratio):
    """hbar^2/(2m) in eV nm^2."""
    return const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18


def threshold_formula(mass_ratio, radius):
    return np.pi**2 / 4 * kinetic_constant(mass_ratio) / radius**2


def threshold_by_integration(mass_ratio, radius):
    """Depth at which the zero-energy u(r) first leaves the well with slope 0."""
    c = kinetic_constant(mass_ratio)

    def edge_slope(depth):
        sol = solve_ivp(lambda r, y: [y[1], -depth / c * y[0]],
                        (0, radius), [0.0, 1.0], rtol=1e-10, atol=1e-12)
        return sol.y[1, -1]

    # scan upward from a very shallow well to catch the first sign change
    step = 0.1 * c / radius**2
    depth = step
    while edge_slope(depth) > 0:
        depth += step
    return brentq(edge_slope, depth - step, depth, xtol=1e-11)


mass_ratio, radius = 0.5, 0.3
c = kinetic_constant(mass_ratio)
scale = c / radius**2
Vc = threshold_formula(mass_ratio, radius)


def binding_from_matching(depth):
    """Solve x cot x = -kappa a for x = k a; valid for pi/2 < k0 a < pi."""
    k0a = np.sqrt(depth / scale)
    assert np.pi / 2 < k0a < np.pi

    def mismatch(x):
        return x / np.tan(x) + np.sqrt(max(k0a**2 - x**2, 0.0))

    x = brentq(mismatch, np.pi / 2, k0a, xtol=1e-13)
    return depth - scale * x**2


def lowest_level(depth, l=0, box=30.0, points_in_well=300):
    """Lowest eigenvalue of the radial Hamiltonian on a grid, u(box) = 0."""
    h = radius / points_in_well
    index = np.arange(1, int(round(box / h)))
    r = index * h
    potential = np.where(index < points_in_well, -depth, 0.0)
    potential[index == points_in_well] = -depth / 2   # mean value at the wall
    diagonal = 2 * c / h**2 + potential + c * l * (l + 1) / r**2
    off_diagonal = np.full(len(r) - 1, -c / h**2)
    return eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


# Threshold: formula against integration of the radial equation
Vc_numeric = threshold_by_integration(mass_ratio, radius)
assert abs(Vc_numeric - Vc) < 1e-6
other_mass, other_radius = 0.4, 0.5
Vc_other = threshold_formula(other_mass, other_radius)
Vc_other_numeric = threshold_by_integration(other_mass, other_radius)
assert abs(Vc_other_numeric - Vc_other) < 1e-6

print(f"effective mass: {mass_ratio} electron masses")
print(f"well radius a: {radius} nm")
print(f"hbar^2/(2m): {c:.5f} eV nm^2")
print(f"hbar^2/(2 m a^2): {scale:.4f} eV")
print(f"threshold depth Vc, formula: {Vc:.4f} eV")
print(f"threshold depth Vc, integration: {Vc_numeric:.4f} eV")
print(f"second case: mass {other_mass} electron masses, a = {other_radius} nm")
print(f"second case Vc, formula: {Vc_other:.4f} eV")
print(f"second case Vc, integration: {Vc_other_numeric:.4f} eV")

# Below threshold: the lowest box level is a continuum level
shallow = 2.0
assert shallow < Vc
level_small_box = lowest_level(shallow, box=15.0)
level_large_box = lowest_level(shallow, box=30.0)
assert 0 < level_large_box < level_small_box / 2
print(f"depth {shallow} eV: k0 a = {np.sqrt(shallow / scale):.4f} rad")
print(f"depth {shallow} eV, lowest level, 15 nm box: {level_small_box:.6f} eV")
print(f"depth {shallow} eV, lowest level, 30 nm box: {level_large_box:.6f} eV")

# Above threshold: matching condition against diagonalization
for depth in (2.3, 3.0):
    B = binding_from_matching(depth)
    B_grid = -lowest_level(depth)
    assert B > 0 and abs(B - B_grid) < 1e-4   # grid error is of order h^2
    print(f"depth {depth} eV: k0 a = {np.sqrt(depth / scale):.4f} rad")
    print(f"depth {depth} eV, binding energy, matching: {B:.4f} eV")
    print(f"depth {depth} eV, binding energy, grid: {B_grid:.4f} eV")

# Depth needed for a level at a chosen distance below the band edge
B_target = 1.0
kappa_a = np.sqrt(B_target / scale)
x = brentq(lambda y: y / np.tan(y) + kappa_a, np.pi / 2, np.pi - 1e-6)
depth_needed = B_target + scale * x**2
B_check = -lowest_level(depth_needed)
assert abs(B_check - B_target) < 1e-4
level_p = lowest_level(depth_needed, l=1)
assert level_p > 0
print(f"target binding energy: {B_target} eV")
print(f"kappa a at target: {kappa_a:.4f}")
print(f"k a at target: {x:.4f} rad")
print(f"kinetic term hbar^2 k^2/(2m) at target: {scale * x**2:.4f} eV")
print(f"well depth needed: {depth_needed:.4f} eV")
print(f"binding energy at that depth, grid: {B_check:.4f} eV")
print(f"lowest l = 1 level at that depth, 30 nm box: {level_p:.6f} eV")

print("tests ok")
```

Printed output:

```
effective mass: 0.5 electron masses
well radius a: 0.3 nm
hbar^2/(2m): 0.07620 eV nm^2
hbar^2/(2 m a^2): 0.8467 eV
threshold depth Vc, formula: 2.0891 eV
threshold depth Vc, integration: 2.0891 eV
second case: mass 0.4 electron masses, a = 0.5 nm
second case Vc, formula: 0.9401 eV
second case Vc, integration: 0.9401 eV
depth 2.0 eV: k0 a = 1.5370 rad
depth 2.0 eV, lowest level, 15 nm box: 0.001997 eV
depth 2.0 eV, lowest level, 30 nm box: 0.000612 eV
depth 2.3 eV: k0 a = 1.6482 rad
depth 2.3 eV, binding energy, matching: 0.0122 eV
depth 2.3 eV, binding energy, grid: 0.0122 eV
depth 3.0 eV: k0 a = 1.8824 rad
depth 3.0 eV, binding energy, matching: 0.1866 eV
depth 3.0 eV, binding energy, grid: 0.1866 eV
target binding energy: 1.0 eV
kappa a at target: 1.0868
k a at target: 2.0569 rad
kinetic term hbar^2 k^2/(2m) at target: 3.5820 eV
well depth needed: 4.5820 eV
binding energy at that depth, grid: 1.0000 eV
lowest l = 1 level at that depth, 30 nm box: 0.001709 eV
tests ok
```
